# Coulomb and Thermal Energy of an Electron-Cation Pair in a Resist

An extreme-ultraviolet photon ionizes a molecule in a polymer resist film. The ejected electron loses its excess energy in collisions and comes to thermal equilibrium some distance $r$ from the cation it left behind.

Treat the film as a uniform, isotropic, linear dielectric of relative permittivity $\varepsilon_r=3$ at $T=300$ K, and both particles as point charges, $-e$ and $+e$. Up to and including part (e), the film has no boundaries, no applied field and no other charges. Energies are in eV and lengths in nm, with

$$\frac{e^2}{4\pi\varepsilon_0}=1.43996\ \text{eV nm},\qquad kT=0.025852\ \text{eV}.$$

## (a) The energy of the pair

**Question.** Starting from the force between the charges, find their Coulomb energy $U(r)$, with its zero at infinite separation.

**Answer.** In a uniform linear dielectric the field of a point charge is smaller than in vacuum by the factor $\varepsilon_r$. The attraction therefore has magnitude

$$F(r)=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r^2}.$$

An external agent that slowly pulls the electron from $r$ to infinity, with the cation fixed, does the work

$$W(r)=\int_r^\infty F(x)\,dx=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}\left[-\frac1x\right]_r^\infty=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}.$$

This work raises the energy from $U(r)$ to $U(\infty)=0$, so $W=0-U(r)$ and

$$U(r)=-\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}.$$

At fixed temperature $U$ is a free energy, because it includes the response of the polarized medium. It is the quantity that sets the mean force on the electron.

## (b) The separation at which $|U|=kT$

**Question.** Find the separation $r_c$ at which the Coulomb energy equals $kT$ in magnitude. Show that there is one such separation, and evaluate it.

**Answer.** The magnitude is needed because $U$ is negative and $kT$ is positive. As $r$ grows from zero to infinity, $|U|$ falls steadily from infinity to zero, so it passes through the value $kT$ once. Setting

$$\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r_c}=kT$$

and multiplying by $r_c/kT$ gives

$$r_c=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r kT}.$$

This is the Onsager radius. For the film,

$$r_c=\frac{1.43996\ \text{eV nm}}{3\times0.025852\ \text{eV}}=18.57\ \text{nm},$$

or about 18.6 nm (351 bohr). Integrating the force numerically and searching for the separation where the work equals $kT$ gives the same 18.567 nm as the formula.

Dividing $U$ by $kT$ gives a compact form used below:

$$\frac{U(r)}{kT}=-\frac{r_c}{r}.$$

The choice of $kT$ is a convention. Comparing $|U|$ with the mean classical kinetic energy $\tfrac32kT$ would give $\tfrac23r_c$ instead. The radius is thus a scale, and part (d) shows what happens to an electron that starts there.

## (c) Electrons that stop close to the cation

**Question.** Suppose that the electron thermalizes 3 nm or 5 nm from the cation. How strongly is it bound, compared with $kT$?

**Answer.** From the compact form, $|U|/kT=r_c/r$:

- At 3 nm the ratio is $18.567/3=6.19$, and $|U|=0.160$ eV.
- At 5 nm the ratio is $18.567/5=3.71$, and $|U|=0.096$ eV.

Both distances lie well inside $r_c$. The electron has lost its excess energy, but in this model it still feels an attraction worth several $kT$.

## (d) The chance of escape

**Question.** The electron now moves by classical diffusion, with a constant diffusion coefficient $D$. It recombines on reaching the cation, and nothing else removes it. Derive the probability $p(r)$ that it escapes to infinity from a starting distance $r$. Evaluate it at 3 nm, 5 nm and $r_c$.

**Answer.** Follow the electron for a short time $\delta t$. Its displacement $\boldsymbol\delta$ has a random part, with variance $2D\,\delta t$ along each axis, and a mean part due to the force $-\nabla U$. By the Einstein relation the drift velocity is $D/kT$ times the force, so

$$\langle\boldsymbol\delta\rangle=-D\,\nabla\!\left(\frac{U}{kT}\right)\delta t.$$

The chance of escape from the starting point equals the average chance from the points reached after $\delta t$. Expanding that average to first order in $\delta t$,

$$p=p+\langle\boldsymbol\delta\rangle\cdot\nabla p+\tfrac12(2D\,\delta t)\nabla^2p.$$

Cancel $p$ and divide by $D\,\delta t$:

$$\nabla^2p-\nabla\!\left(\frac{U}{kT}\right)\cdot\nabla p=0.$$

The problem is spherically symmetric, so $\nabla^2p=p''+2p'/r$. Also $d(-r_c/r)/dr=r_c/r^2$. Hence

$$p''+\left(\frac2r-\frac{r_c}{r^2}\right)p'=0.$$

This is a first-order equation for $p'$. Dividing by $p'$ and integrating,

$$\frac{p''}{p'}=\frac{r_c}{r^2}-\frac2r\quad\Rightarrow\quad\ln p'=-\frac{r_c}{r}-2\ln r+\text{constant},$$

so that $p'=A\,e^{-r_c/r}/r^2$. Because the derivative of $e^{-r_c/r}$ is $(r_c/r^2)e^{-r_c/r}$, a second integration gives

$$p(r)=B+C\,e^{-r_c/r},\qquad C=\frac{A}{r_c}.$$

Recombination at the cation requires $p(0)=0$. The exponential vanishes as $r\to0$, so $B=0$. An electron that starts very far away escapes, so $p(\infty)=1$ and $C=1$:

$$p(r)=e^{-r_c/r}.$$

The values are 0.2 % from 3 nm, 2.4 % from 5 nm and 36.8 % from $r_c$. An electron at the Onsager radius is therefore neither safely free nor surely lost. Far outside, $p\simeq1-r_c/r$, so the approach to certain escape is slow. The coefficient $D$ has dropped out: it sets how long the process takes, not how it ends.

**A second case.** Let the electron recombine at a finite radius $a$ and count as escaped at a finite radius $R$. The general solution is unchanged, but now $p(a)=0$ and $p(R)=1$. The first condition gives $B=-Ce^{-r_c/a}$, and the second then fixes $C$:

$$p(r)=\frac{e^{-r_c/r}-e^{-r_c/a}}{e^{-r_c/R}-e^{-r_c/a}}.$$

This form can be compared with a simulation of random paths in three dimensions. With $a=0.2\,r_c$, $R=5\,r_c$ and 20000 electrons per starting point, the simulated fractions are 0.436 from $r_c$ and 0.161 from $r_c/2$. The formula gives 0.445 and 0.158.

The standard sampling error $\sqrt{p(1-p)/20000}$ is about 0.004 and 0.003 respectively. The first difference is between two and three such errors. The finite step, 5 % of the current radius along each axis, may contribute to it, but this was not examined separately. The results support the formula to about 0.01 in probability.

## (e) Temperature and permittivity

**Question.** How does $r_c$ change if the film is baked at 373 K with $\varepsilon_r$ held at 3? How does it change at 300 K if the medium responds with a permittivity of only 2.4?

**Answer.** The formula gives $r_c\propto1/(\varepsilon_rT)$. For the bake,

$$r_c=18.567\times\frac{300}{373}=14.93\ \text{nm}.$$

A hotter film has more thermal energy to set against the same attraction, so the two become equal at a shorter distance.

For the lower permittivity,

$$r_c=18.567\times\frac{3}{2.4}=23.21\ \text{nm}.$$

This case matters because part of the static permittivity can come from slow motion of molecular dipoles. Until they have responded to the newly formed cation, the attraction is less weakened. The value 2.4 is a rough one for the fast, electronic response of a polymer. A single $\varepsilon_r$ is justified when the medium responds quickly compared with the electron's motion.

## (f) A nearby surface or substrate

**Question.** Both charges now lie at the same distance $h=10$ nm from a flat interface, beyond which the relative permittivity is $\varepsilon_2$. Find the energy of their mutual attraction. At what lateral separation does its magnitude equal $kT$ when the second medium is vacuum ($\varepsilon_2=1$), and when it is silicon ($\varepsilon_2=11.7$, treated as an insulator)? Consider one interface at a time.

**Answer.** Let the film fill $z<0$, with the cation at $z=-h$ on the axis. Let $R_1$ be the distance from the cation and $R_2$ the distance from its mirror point at $z=+h$. Try the potentials

$$\phi_{\text{film}}=\frac{e}{4\pi\varepsilon_0\varepsilon_r}\left(\frac1{R_1}+\frac{k}{R_2}\right),\qquad \phi_2=\frac{e}{4\pi\varepsilon_0}\frac{t}{R_1},$$

where the numbers $k$ and $t$ are to be found. (This $k$, the weight of the image charge, is not the Boltzmann constant, which appears here only in the product $kT$.) Each trial potential satisfies Laplace's equation in its own region, apart from the real charge in the film. What remains is to match them at $z=0$, where $R_1=R_2=R$.

Continuity of the potential requires

$$\frac{1+k}{\varepsilon_r}=t.$$

There is no free charge on the interface, so the permittivity times $\partial\phi/\partial z$ must also be continuous. At $z=0$, $\partial(1/R_1)/\partial z=-h/R^3$ and $\partial(1/R_2)/\partial z=+h/R^3$. The condition becomes

$$-1+k=-\varepsilon_2t,\qquad\text{or}\qquad1-k=\varepsilon_2t.$$

Substituting $t$ from the first condition,

$$\varepsilon_r(1-k)=\varepsilon_2(1+k)\quad\Rightarrow\quad k=\frac{\varepsilon_r-\varepsilon_2}{\varepsilon_r+\varepsilon_2}.$$

The electron lies at lateral distance $r$ and at the same depth, so $R_1=r$ and $R_2=\sqrt{r^2+(2h)^2}$. The mutual energy is its charge times the cation's potential:

$$U=-\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}\left(\frac1r+\frac{k}{\sqrt{r^2+4h^2}}\right).$$

There is no factor $\tfrac12$ in the image term. In the total energy $\tfrac12\sum q_i\phi(\mathbf r_i)$, each charge sits in the other's potential, and the two equal halves add. Each charge also interacts with its own image, but at fixed $h$ that energy does not depend on $r$.

Setting $|U|=kT$ and using the definition of $r_c$,

$$r_c\left(\frac1r+\frac{k}{\sqrt{r^2+4h^2}}\right)=1,$$

which is solved numerically.

- **Vacuum:** $k=(3-1)/(3+1)=0.500$, and $r=25.9$ nm. Inserting this value, the direct term is $18.567/25.92=0.716$ and the image term is $0.500\times18.567/32.74=0.284$. They add to 1.
- **Silicon:** $k=(3-11.7)/(3+11.7)=-0.592$, and $r=12.7$ nm. The terms are now $1.464$ and $-0.464$.

Vacuum polarizes less than the film, so the attraction is weakened less and reaches further. Silicon polarizes more and has the opposite effect.

Two limits check the result. For $h\gg r$ the image term is negligible and the uniform film returns. For $h\ll r$ the bracket tends to $(1+k)/r$. Since $(1+k)/\varepsilon_r=2/(\varepsilon_r+\varepsilon_2)$, the pair then behaves as if it were in a uniform medium with the mean of the two permittivities.

The escape formula of part (d) does not carry over, for two reasons. The energy near an interface is no longer a function of distance from the cation alone, and an interface that the electron cannot cross also restricts the paths by which it can escape.

## (g) Stray fields and other charges

**Question.** Return to the unbounded film. What electric field equals the cation's own field at $r_c$, and what surface charge would produce it in a film on a grounded substrate? At what density do other mobile charges screen the pair over a distance $r_c$? Compare both with an exposure of 30 mJ/cm² at 13.5 nm and an absorption coefficient of 5 per µm.

**Answer.** The cation's field at $r_c$ is

$$E_c=\frac{e}{4\pi\varepsilon_0\varepsilon_r r_c^2}=\frac{1}{e\,r_c}\,\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r_c}=\frac{kT}{e\,r_c}.$$

Numerically this is $0.025852\ \text{V}/18.567\ \text{nm}=0.00139$ V/nm. Since 1 V/nm is 10 MV/cm, $E_c=0.0139$ MV/cm. A uniform field of this strength can cancel the cation's attraction at one point on the sphere $r=r_c$. The zero-field escape formula therefore needs stray fields well below $E_c$.

Consider a wide film with a uniform charge per area $\sigma$ on top, a grounded substrate below and no other electrode nearby. The field is confined to the film, and Gauss's law gives $\sigma=\varepsilon_0\varepsilon_rE$. For $E=E_c$,

$$\sigma=\frac{e}{4\pi r_c^2}=0.0037\ \text{µC/cm}^2,$$

or $2.3\times10^{10}$ elementary charges per cm². A photon at 13.5 nm carries 91.84 eV, so the dose brings $2.04\times10^{15}$ photons per cm². The ratio is $1.1\times10^{-5}$: one uncompensated surface charge for roughly 90,000 incident photons would give an average field equal to $E_c$. Whether such a charge builds up depends on how quickly it is neutralized, which this model does not describe.

For screening, let mobile charges $\pm e$ have total number density $n$, half of each sign. In a weak potential $\phi$ their densities are $\tfrac n2(1\mp e\phi/kT)$, and the net charge density is $-ne^2\phi/kT$. Poisson's equation becomes

$$\nabla^2\phi=\frac{ne^2}{\varepsilon_0\varepsilon_rkT}\,\phi=\frac{\phi}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon_0\varepsilon_rkT}{ne^2}=\frac{1}{4\pi r_cn}.$$

The last step uses $e^2/(\varepsilon_0\varepsilon_rkT)=4\pi r_c$. Setting the Debye length $\lambda$ equal to $r_c$,

$$n=\frac{1}{4\pi r_c^3}=1.24\times10^{16}\ \text{cm}^{-3}.$$

At this density a sphere of radius $r_c$ holds on average $\tfrac{4\pi}{3}r_c^3n=\tfrac13$ of a charge. The smooth screening cloud assumed in the derivation is then a poor picture, so the density is an order-of-magnitude mark for where the isolated pair fails.

Near the top of the film the exposure deposits $2.04\times10^{15}\times5\times10^4=1.02\times10^{20}$ photons per cm³. The marked density is $1.2\times10^{-4}$ of this. Except at the very start of the exposure, the isolated-pair picture therefore requires that nearly all charges from earlier photons have been neutralized before the pair in question forms.

## (h) What the result says about a real resist

**Question.** Judge the model for an extreme-ultraviolet polymer resist. Include the thermal de Broglie wavelength of a free electron at 300 K, which is 4.30 nm.

**Answer.** The permittivity, dose, absorption and thermalization distances used here are rough typical values for such a resist. The thermalization distance needs particular care, because it enters the escape probability through an exponential: going from 3 to 5 nm raises that probability about twelvefold.

The model also keeps only one pair. A photon of 92 eV brings far more than the roughly 10 eV needed to ionize a molecule, so the ejected electron can ionize further molecules as it slows down. The resulting cations and electrons can lie within $r_c$ of the pair considered here, and the isolated-pair results are then only a guide.

Real films break the assumption of an unbounded medium. They are a few tens of nanometres thick, comparable with $r_c$ itself. With the pair 10 nm from one interface, the 18.6 nm result moves to 25.9 nm beside vacuum or 12.7 nm beside silicon. Mobile carriers in doped silicon add to its screening and shorten the second distance. In an actual film both interfaces act together, and there is often another layer between resist and silicon, so neither number should be taken as the value for a given film.

The boundaries also change the meaning of escape. If the electron can cross neither face of a wide film, its diffusion over distances much larger than the thickness is two-dimensional. Such a path keeps returning to the region it started from. With no other outcome allowed, the electron eventually recombines, and the probability of escape to infinity is zero. The formula of part (d) belongs to an unbounded medium and does not give the chance of escape in such a film.

The wavelength of 4.30 nm is about a quarter of $r_c$, so a classical point electron is a fair first description at that distance. At 3 nm the wavelength exceeds the separation. The classical picture then needs an electron localized on molecules or in traps. The diffusion equation of part (d) also needs hops over which $U$ changes by much less than $kT$. Since $dU/dr=kT\,r_c/r^2$, they must be much shorter than $r^2/r_c$, which is only 0.48 nm at $r=3$ nm. Hops between molecules can be longer than this, so even for an unbounded medium the escape probability of 0.2 % from 3 nm is only a rough estimate. The continuum permittivity is also less secure at 3 nm, where few molecules lie between the charges.

Finally, the escape probability is not an acid yield. In a chemically amplified resist, acid generator molecules can capture the electron before it either recombines or escapes. Part (d) excludes that third outcome, so a small escape probability does not by itself imply little chemistry. The Onsager radius gives the range over which the cation's pull competes with thermal motion; the yield also depends on how quickly capture occurs within that range.

## Computed values

```
relative permittivity: 3.0
temperature: 300 K
e^2/(4 pi eps_0): 1.43996 eV nm
kT: 0.025852 eV
Onsager radius, formula: 18.567 nm
Onsager radius, root of integrated force: 18.567 nm
Onsager radius: 350.9 bohr
work to separate from r_c: 0.025852 eV
r = 3.00 nm: |U| = 0.1600 eV, |U|/kT = 6.189, escape = 0.205 %
r = 5.00 nm: |U| = 0.0960 eV, |U|/kT = 3.713, escape = 2.440 %
r = 18.57 nm: |U| = 0.0259 eV, |U|/kT = 1.000, escape = 36.788 %
simulation: inner radius 0.2 r_c, outer 5.0 r_c, 20000 walkers
escape from r_c: simulated 0.436, formula 0.445
escape from r_c/2: simulated 0.161, formula 0.158
radius at 373 K, permittivity 3: 14.93 nm
radius at 300 K, permittivity 2.4: 23.21 nm
distance of pair from interface: 10.0 nm
silicon relative permittivity: 11.7
image weight, vacuum: 0.500
image weight, silicon: -0.592
|U| = kT near vacuum surface: 25.92 nm
|U| = kT near silicon substrate: 12.68 nm
cation field at r_c: 0.01392 MV/cm
surface charge for equal field: 0.00370 uC/cm2
same surface charge, as number: 2.308e+10 cm^-2
wavelength: 13.5 nm
photon energy: 91.84 eV
dose: 30 mJ/cm2
incident photons: 2.039e+15 cm^-2
surface charges per incident photon for equal field: 1.13e-05
absorption coefficient: 5.0 per um
absorbed photons near top: 1.019e+20 cm^-3
charge density with Debye length r_c: 1.243e+16 cm^-3
ratio of that density to absorbed photons: 1.22e-04
thermal de Broglie wavelength: 4.30 nm
```
